\section*{Null-Collision Sampling of Charge Exchange for a Slowing Ion}

\section{Two neutral fractions at one energy}

In the example below, Be$^+$ ions enter GaAs at 100 keV. After 200 nm of path their mean energy is 59.75 keV, and 42.0\% of the sampled ions are neutral. Yet the local balance for ions \emph{passing} 59.75 keV gives a neutral share of 36.6\%. The two numbers describe different populations: one is collected at fixed path, the other at fixed energy. They differ because, in the model, a neutral ion is given a smaller stopping power than a charged one. A comparison between sampled ions and rate equations must therefore say where the ions are counted.

The model is as follows. An ion has charge $q\in\{0,1,2\}$, in units of the elementary charge, and energy $E$. Between charge changes it slows continuously along its path $x$,
\begin{equation}
\frac{dE}{dx}=-S_q(E),\qquad S_q(E)>0 .
\end{equation}
It changes from $q$ to $q'\ne q$ with cross section $\sigma_{qq'}(E)$ in a target of atomic density $n$. Successive collisions are independent, and a charge change leaves $E$ unchanged: its energy cost is counted in $S_q$. Write $\Sigma_q=\sum_{q'\ne q}\sigma_{qq'}$ for the total exit cross section. Ions are followed from $E_{\rm h}$ down to a cutoff $E_{\rm l}>0$.

\section{Sampling with null collisions}

The exit rate $n\Sigma_q(E)$ varies during a flight, so a flight length cannot be drawn from an exponential law with that rate. Instead, choose a constant
\begin{equation}
\Lambda\ge n\Sigma_q(E)\quad\text{for every reachable } q,E ,
\end{equation}
and draw candidate events at rate $\Lambda$ per unit path. At a candidate, evaluate the cross sections at the energy on arrival. Accept the change to $q'$ with probability $n\sigma_{qq'}/\Lambda$; otherwise the event is null and the ion continues unchanged.

To see that this gives the right law, follow an ion from its last real event. Its charge is fixed, so its exit rate is a known function $\lambda(s)=n\Sigma_q(E(s))$ of the distance $s$ flown. The probability density for exactly $m$ candidates, at $s_1<\dots<s_m<s$, is $\Lambda^m e^{-\Lambda s}$. Each is null with probability $1-\lambda(s_i)/\Lambda$. The integrand is symmetric in the $s_i$, so the ordered integral is $1/m!$ times the integral over the full cube. Summing over $m$,
\begin{align}
P_0(s)&=e^{-\Lambda s}\sum_{m=0}^{\infty}\frac{1}{m!}
\left[\int_0^s(\Lambda-\lambda(s'))\,ds'\right]^m\nonumber\\
&=e^{-\Lambda s}\,e^{\Lambda s-\int_0^s\lambda\,ds'}
=\exp\left[-\int_0^s\lambda(s')\,ds'\right].\label{surv}
\end{align}
This is the free-flight law of the model, and $\Lambda$ has cancelled. The first real event falls in $ds$ and leads to $q'$ with probability $P_0(s)\,\Lambda ds\,(n\sigma_{qq'}/\Lambda)=P_0(s)\,n\sigma_{qq'}ds$, again as required. The argument restarts after each real event.

The energy after a flight follows from the residual range
\begin{equation}
R_q(E)=\int_{E_{\rm l}}^{E}\frac{dE'}{S_q(E')},\qquad R_q(E_2)=R_q(E_1)-s .
\end{equation}
The second relation holds because $ds=-dE/S_q$ at fixed $q$. Since $S_q>0$, $R_q$ increases with $E$ and can be inverted from a table. If $s\ge R_q(E_1)$, the ion reaches the cutoff before the candidate.

\begin{verbatim}
tabulate R[q](E) for each q; choose Lambda
for each ion:
  E = E_high; q = q_start; x = 0
  loop:
    s = -ln(1 - random()) / Lambda
    r = R[q](E)
    E_new = E_low if s >= r else inverse_R[q](r - s)
    for each mark Em with E_new <= Em < E:
      record q and path x + r - R[q](Em)
    if s >= r: stop this ion
    x = x + s;  E = E_new
    u = Lambda * random()
    for each q2 != q:
      u = u - n*sigma[q,q2](E)
      if u < 0: q = q2; leave this inner loop
\end{verbatim}
The charge is recorded before the possible change at the end of the flight, because the mark was passed during the flight.

\section{Rate equations in energy}

Let $F_q(E)$ be the fraction of ions that have charge $q$ when they pass $E$. Each ion passes each energy once, since its energy falls continuously. While losing a small energy $h$, an ion of charge $q$ travels $h/S_q$, so it changes to $q'$ with probability $hk_{qq'}$, where
\begin{equation}
k_{qq'}(E)=\frac{n\sigma_{qq'}(E)}{S_q(E)} .
\end{equation}
Counting those that stay and those that arrive,
\begin{equation}
F_{q'}(E-h)=F_{q'}(E)\Big[1-h\sum_{q\ne q'}k_{q'q}\Big]+h\sum_{q\ne q'}F_q(E)k_{qq'}+O(h^2).
\end{equation}
Subtract $F_{q'}(E)$, divide by $h$ and let $h\to0$:
\begin{equation}
-\frac{dF_{q'}}{dE}=\sum_{q\ne q'}F_qk_{qq'}-F_{q'}\sum_{q\ne q'}k_{q'q}.\label{rate}
\end{equation}
The path already travelled does not enter, so the equations close even though $S_q$ depends on charge.

The same slice of energy adds a mean path $h\sum_qF_q/S_q$ and a mean number of real events $h\sum_qF_qn\Sigma_q/S_q$. Hence
\begin{equation}
-\frac{d\langle x\rangle}{dE}=\sum_q\frac{F_q}{S_q},\qquad
-\frac{dN}{dE}=\sum_qF_q\frac{n\Sigma_q}{S_q}.
\end{equation}
Candidates occur at rate $\Lambda$ whatever the charge, so their mean number is $\Lambda\langle x\rangle$.

\section{Local balance and lag}

When exchange is fast, the right side of (\ref{rate}) nearly vanishes. Put $F_q\propto S_q\varphi_q$ with $\sum_q\varphi_q=1$. The stopping powers cancel against those in $k_{qq'}$, leaving
\begin{equation}
\sum_{q\ne q'}\varphi_q\sigma_{qq'}=\varphi_{q'}\Sigma_{q'},\qquad
F_q^{\rm eq}=\frac{S_q\varphi_q}{\sum_jS_j\varphi_j}.\label{bal}
\end{equation}
Thus $\varphi_q$ is the balance of the cross sections alone.

It is also the balance at fixed path. Let $p_q(x,E)\,dE$ be the probability of charge $q$ and energy in $dE$ at path $x$, and let $G_q=\int p_q\,dE$. Slowing moves ions in energy without changing their charge, so before any ion reaches the cutoff
\begin{equation}
\frac{dG_{q'}}{dx}=n\int\Big[\sum_{q\ne q'}p_q\sigma_{qq'}-p_{q'}\Sigma_{q'}\Big]dE .
\end{equation}
If the energies lie close to their mean $\bar E$, the cross sections can be taken there, and fast exchange gives $G_q\simeq\varphi_q(\bar E)$. Passing an energy mark instead weights each ion by its rate of crossing, $F_q(E)=\int S_qp_q\,dx$. This is the factor $S_q$ in (\ref{bal}). If all $S_q$ are equal, the two balances coincide.

The fractions trail the moving balance. Let $Q_{qq'}=k_{qq'}$ for $q\ne q'$ and $Q_{qq}=-\sum_{q'\ne q}k_{qq'}$, so that (\ref{rate}) reads $dF/dE=-Q^{T}F$. Insert $F=F^{\rm eq}+\delta$ and use $Q^TF^{\rm eq}=0$:
\begin{equation}
\frac{dF^{\rm eq}}{dE}+\frac{d\delta}{dE}=-Q^T\delta .
\end{equation}
Once the initial transient has died out, $\delta$ varies as slowly as the balance, and $d\delta/dE$ is of higher order in the ratio of slowing to exchange rates. To leading order
\begin{equation}
Q^T\delta=-\frac{dF^{\rm eq}}{dE},\qquad\sum_q\delta_q=0 .
\end{equation}

\section{Example: Be in GaAs}

The density is $n=44$ nm$^{-3}$. The cross sections are chosen round functions, in $10^{-16}$ cm$^2$ with $E$ in keV:
\begin{align}
\sigma_{01}&=\frac{E}{E+50},&\sigma_{12}&=\frac{0.6E}{E+150},&\sigma_{02}&=\frac{0.1E}{E+150},\nonumber\\
\sigma_{10}&=\frac{0.8}{1+E/100},&\sigma_{21}&=\frac{1.5}{1+E/100},&\sigma_{20}&=0 .
\end{align}
The stopping power is $S_q=c_qS_{\rm e}+S_{\rm n}$ with chosen factors $c=(0.8,1.0,1.3)$. Here $S_{\rm e}$ is the Lindhard--Scharff electronic stopping and $S_{\rm n}$ the ZBL universal nuclear stopping, both for an average target atom with $Z_2=32$ and mass 72.3 u. At 50 keV, $S_q=(146.9,175.6,218.8)$ eV/nm, of which 31.9 eV/nm is nuclear.

\paragraph{Bound.} Loss cross sections rise with energy and capture cross sections fall. A safe bound therefore adds loss at 100 keV to capture at 20 keV for each charge:
\begin{equation}
0.667+0.040=0.707,\quad 0.240+0.667=0.907,\quad 1.250 .
\end{equation}
Since $10^{-16}$ cm$^2=0.01$ nm$^2$, the factor to a rate is $0.44$ nm$^{-1}$, and $\Lambda=0.44\times1.250=0.550$ nm$^{-1}$. For Be$^+$ at 50 keV the capture probability is $0.44\times0.533/0.55=0.427$, the loss probability is $0.44\times0.150/0.55=0.120$, and the rest, 0.453, is null.

\paragraph{Balance at 50 keV.} For charge 0, (\ref{bal}) gives $0.525\,\varphi_0=0.5333\,\varphi_1$, so $\varphi_1/\varphi_0=0.984$. For charge 2, $1.000\,\varphi_2=0.150\,\varphi_1+0.025\,\varphi_0$, so $\varphi_2/\varphi_0=0.173$. Normalized, $\varphi=(0.464,0.456,0.080)$. Multiplication of the unrounded values by $S_q$ and renewed normalization give $F^{\rm eq}=(0.4108,0.4835,0.1056)$.

\paragraph{Comparison.} With 30\,000 ions, the fractions at fixed energy are:
\begin{center}
\begin{tabular}{rcc}
$E$ (keV) & sampled $F_0,F_1,F_2$ & integrated $F_0,F_1,F_2$\\
99.5 & 0.205, 0.652, 0.142 & 0.203, 0.655, 0.142\\
80 & 0.294, 0.522, 0.184 & 0.293, 0.522, 0.186\\
50 & 0.412, 0.483, 0.105 & 0.408, 0.485, 0.107\\
20 & 0.640, 0.329, 0.032 & 0.635, 0.333, 0.032
\end{tabular}
\end{center}
The largest difference is 1.65 binomial standard errors; the test allowed five. The first row, after 2.2 nm of mean path, still shows the memory of the incident charge. The mean path to 20 keV is 464.6 nm from both calculations.

At 50 keV the integrated solution differs from $F^{\rm eq}$ by $(-0.0024,0.0010,0.0014)$, and the first-order lag agrees with this to the digits shown. The neutral balance rises as the ion slows, so the actual neutral fraction is slightly low. The sampling error, $\sqrt{0.41\times0.59/30000}=0.0028$, exceeds this lag: the sampled run does not resolve it.

At 200 nm the sampled fractions are $(0.420,0.481,0.099)$, against $\varphi(\bar E)=(0.420,0.480,0.100)$ and $F^{\rm eq}(\bar E)=(0.366,0.503,0.131)$. The match with $\varphi$ is established only to the sampling error of about 0.003, not to the third digit: the fixed-path fractions also trail their balance, by about 0.002 for charge 0. The neutral difference of 0.055 from the fixed-energy balance is about 19 standard errors, which accounts for the opening pair of numbers.

\section{Cost and stability}

An ion needs on average $0.550\times464.56=255.5$ candidates, of which 126.8 are real; half the work is null. The proof of (\ref{surv}) concerns one charge at a time, so $\Lambda$ may be replaced by a separate bound $\Lambda_q$. Here these are $0.44\times(0.707,0.907,1.250)=(0.311,0.399,0.550)$ nm$^{-1}$. This variant follows from the derivation but was not run.

Sampling has no step size that could become unstable. Its numerical errors come from the range table and its inversion, and the table must be refined where $S_q$ changes quickly. The statistical error falls as the inverse square root of the number of ions.

The rate equations can be stiff. An explicit Euler step $h$ in energy keeps all fractions nonnegative and their sum equal to one if $h\sum_{q'}k_{qq'}\le1$ for each $q$, since the fraction that stays, $1-h\sum_{q'}k_{qq'}$, is then not negative. For charge 2 at 20 keV the exit rate is $0.550/0.162=3.4$ keV$^{-1}$, which requires $h\le0.29$ keV there. That condition is sufficient for stability but not necessary (with the rates at 20 keV the step stays stable up to about 0.49 keV), and it does not secure accuracy. The reference values come from an adaptive solver that switches to a stiff method when needed, with relative tolerance $10^{-9}$.

\section{Failure modes}

Dense exchange can hide the fault of keeping the exit rate fixed during a flight. On average $80/126.8=0.63$ keV is lost per real event, and near 50 keV $\sigma_{01}$ changes by about 0.6\% over that interval. In the local balance the ratios $F_1/F_0$ and $F_2/F_0$ are proportional to the exit cross sections of charge 0. A relative change $\epsilon$ in these therefore changes $F_0$ by $-\epsilon F_0(1-F_0)$, here about $0.006\times0.24=0.0014$ in size. Freezing the exit rates of charges 1 and 2 as well pushes the same way and brings the total to about 0.002. This is below the sampling error of 0.0028 with 30\,000 ions, so the fault would be hard to see near 50 keV. At 20 keV, where $\sigma_{01}$ varies faster, the shift grows to about 0.007, between two and three standard errors. A sharper case multiplies all cross sections by 0.01, starts with neutral ions and uses 200\,000 of them, with stopping unchanged. The fractions at 20 keV are then:
\begin{center}
\begin{tabular}{lccc}
 & $F_0$ & $F_1$ & $F_2$\\
rate equations (\ref{rate}) & 0.534 & 0.408 & 0.059\\
correct sampling & 0.534 & 0.408 & 0.058\\
rate frozen at start of flight & 0.439 & 0.488 & 0.072\\
$\Lambda$ reduced to one quarter & 0.599 & 0.400 & 0.001\\
rate equations with $S_1$ for all $q$ & 0.584 & 0.372 & 0.045
\end{tabular}
\end{center}
Over all energy marks, correct sampling deviates by at most 1.5 standard errors, and by 2.3 when $\Lambda$ is tripled. The share of ions that never change charge tests (\ref{surv}) directly: 0.2886 sampled, against 0.2875 from quadrature of $\exp[-\int n\Sigma_0\,dE/S_0]$. The largest deviations of the three faults over all marks are 84, 149 and 51 standard errors, all in $F_0$. The first falls at 20 keV and the other two at 50 keV; at 20 keV the last two faults reach about 111 and 46. The causes are as follows.

\emph{Frozen rate.} The neutral exit cross section falls from 0.707 to 0.298 between 100 and 20 keV, in $10^{-16}$ cm$^2$, so the starting value makes ions leave charge 0 too soon. Exit from charges 1 and 2 grows as the ion slows, so returns come too late. Both effects lower $F_0$.

\emph{Bound too small.} A probability above one cannot be realized, and events are lost. The cumulative choice also favours the channel tried first. With target charges tried in the order 0, 1, 2, the reduced bound corresponds to $1.250/4=0.3125$. Since $\sigma_{10}$ exceeds this throughout, $1\to2$ never occurs. The change $0\to2$ is possible only where $\sigma_{01}<0.3125$, below about 23 keV. This is why charge 2 almost vanishes. Above that energy $0\to1$ and $1\to0$ both run at the reduced bound, and rate equations with the channels capped in this order give about $(0.600,0.399,0.001)$ at 20 keV, close to the sampled row. An implementation should stop with an error if $n\Sigma_q>\Lambda$ at any candidate.

\emph{Common stopping power.} Replacing $S_0$ by the larger $S_1$ shortens the path of neutral ions per energy lost and suppresses their exit. Replacing $S_2$ by the smaller $S_1$ speeds exit from charge 2. Both raise $F_0$. Here the sampler is right and the reference is wrong.

The scheme itself needs amendment if energy is lost in discrete jumps. An ion can then skip an energy, and (\ref{rate}) acquires terms that connect different energies.

\section{What the model leaves out in GaAs}

Beryllium is implanted in GaAs as an acceptor, and 100 keV is a representative energy. The cross sections and factors $c_q$ are not measured Be data, so the fractions are results of the model.

Path is not depth. In an elastic collision with small energy transfer $T$, the recoil momentum obeys $2M_2T\simeq2p^2(1-\cos\theta)$. With $p^2=2M_1E$ this gives $1-\cos\theta\simeq M_2T/(2M_1E)$, and hence a decay rate $M_2S_{\rm n}/(2M_1E)$ of the mean direction cosine per unit path. Integrated from 100 keV with $dx=-dE/S_1$, this gives a mean cosine of 0.68 at 50 keV and 0.27 at 20 keV (about 0.66 and 0.25 if the full laboratory angles in the ZBL potential replace the small-transfer form), so the quoted path lengths must not be read as implant depths. A crystal adds channelling. The high-energy formula for the characteristic axial angle gives $5.5^\circ$ along $\langle110\rangle$ at 100 keV, but the ion is too slow for that formula and the true angle is smaller.

Collisional energy spread is also absent. At 200 nm, charge exchange alone gives 0.86 keV, whereas high-speed formulas give 6.8 keV (nuclear) and 10.8 keV (electronic). The ion is slower than those formulas assume, so they set only a nominal scale. Through the curvature of $\varphi_q(E)$ such a spread would move the fixed-path fractions by up to about 0.006.

The restriction to three charges is plausible. At 100 keV the ion moves at 0.67 Bohr velocities and the fastest valence electrons at about 0.92. Seen from the ion, such an electron has at most $\frac12(0.67+0.92)^2\times27.2\simeq34$ eV, while removing a 1s electron from Be$^{2+}$ takes roughly 150 eV. (The 58 eV in the output is a different quantity: the most energy the ion can give to a valence electron, measured in the frame of the solid.) Close collisions with target atoms could still do so. The most serious doubt concerns the charge states themselves. The estimated screening length of the valence electrons, 0.049 nm, is shorter than the decay length of the outer orbital of neutral Be, 0.064 nm, and comparable with that of Be$^+$, 0.046 nm (ionization energy 18.2 eV). Sharp atomic charge states may therefore not exist inside the solid, and $q$ is best read as a label for effective states. The model cannot say how far this would move the fractions. The agreement above verifies the sampling, not this physical description; the full numerical output follows.

\section*{Table of computed values}
\begin{verbatim}
Energy window: 100 to 20 keV; density 44 atoms/nm^3
Stopping factors q=0,1,2: 0.8 1.0 1.3
Loss 0->1: 1.0e-16 cm^2 * E/(E+50 keV)
Loss 1->2: 0.6e-16 cm^2 * E/(E+150 keV)
Loss 0->2: 0.1e-16 cm^2 * E/(E+150 keV)
Capture 1->0: 0.8e-16 cm^2 / (1+E/100 keV)
Capture 2->1: 1.5e-16 cm^2 / (1+E/100 keV)
100 keV sigma 01,02,12,10,21 (1e-16 cm^2): 0.667 0.040 0.240 0.400 0.750
100 keV S_0,S_1,S_2 (eV/nm): 185.3 226.0 287.0 ; nuclear part 22.7
50 keV sigma 01,02,12,10,21 (1e-16 cm^2): 0.500 0.025 0.150 0.533 1.000
50 keV S_0,S_1,S_2 (eV/nm): 146.9 175.6 218.8 ; nuclear part 31.9
20 keV sigma 01,02,12,10,21 (1e-16 cm^2): 0.286 0.012 0.071 0.667 1.250
20 keV S_0,S_1,S_2 (eV/nm): 116.6 134.8 162.0 ; nuclear part 43.9
Candidate rate bound: 0.5500 per nm; largest true rate 0.5500
Be+ at 50 keV, probability capture, loss, null: 0.4267 0.1200 0.4533
Main case: 30000 ions, incident charge 1
99.5 keV F0,F1,F2 sampled: 0.2052 0.6524 0.1424 ; integrated: 0.2028 0.6548 0.1423
99.5 keV mean path (nm): sampled 2.24, integrated 2.24, spread 0.17
80.0 keV F0,F1,F2 sampled: 0.2942 0.5219 0.1839 ; integrated: 0.2925 0.5219 0.1856
80.0 keV mean path (nm): sampled 93.61, integrated 93.60, spread 3.39
50.0 keV F0,F1,F2 sampled: 0.4123 0.4825 0.1052 ; integrated: 0.4084 0.4845 0.1070
50.0 keV mean path (nm): sampled 256.73, integrated 256.70, spread 5.33
20.0 keV F0,F1,F2 sampled: 0.6400 0.3285 0.0315 ; integrated: 0.6354 0.3330 0.0316
20.0 keV mean path (nm): sampled 464.62, integrated 464.56, spread 6.40
Largest deviation, main case: 1.65 standard errors
Real events per ion: sampled 126.85, integrated 126.84
Candidates per ion: sampled 255.55, bound*path 255.51
Accepted share of candidates: 0.496
50 keV balance at fixed energy: 0.4108 0.4835 0.1056
50 keV lag, first order: -0.00241 0.00100 0.00141 ; integrated: -0.00240 0.00098 0.00141
At path 200 nm: mean energy 59.75 keV, charge-exchange spread 0.86 keV
Fractions at that path, sampled: 0.4203 0.4807 0.0989
Cross-section balance at mean energy: 0.4197 0.4802 0.1001
Fixed-energy balance at same energy: 0.3656 0.5030 0.1314
Sparse case: sigma times 0.01, 200000 ions, incident charge 0
Sparse 20 keV sampled: 0.5337 0.4079 0.0584 ; integrated: 0.5335 0.4076 0.0588
Sparse 20 keV, frozen rate: 0.4394 0.4884 0.0722 ; bound times 0.25: 0.5994 0.4000 0.0006
Sparse 20 keV, rate equations with common S_1: 0.5839 0.3715 0.0446
Deviations (std errors): correct 1.54, bound times 3 2.25
Deviations (std errors): frozen 84.4, low bound 149.4, common S 50.7
Never changed charge: sampled 0.2886, quadrature 0.2875
Neglected: mean direction cosine at 50 keV 0.68, at 20 keV 0.27
Neglected: energy spread at 200 nm, high-speed formulas (keV): nuclear 6.8, electronic 10.8
Shift of fixed-path fractions from that spread: 0.0057 -0.0059 0.0001
Neglected: axial channelling angle at 100 keV 5.5 degrees
Largest transfer to a valence electron at 100 keV: 58 eV
Valence screening length 0.049 nm; Be outer-orbital decay length 0.064 nm (from 9.3 eV)
\end{verbatim}
